# Miller's Rule and Static Permutation Symmetry from a Classical Anharmonic Oscillator: a program that tests the result

```python
"""Second-order susceptibility of a classical anharmonic oscillator.

Result under test (SI units, time factor exp(-i w t)):
  chi2_ijk(w1+w2; w1, w2) = delta_ijk chi_i(w1+w2) chi_j(w1) chi_k(w2)
  delta_ijk = -m eps0^2 a_ijk / (N^2 q^3)
and chi2_ijk is symmetric under all permutations of i,j,k at zero frequency.
Potential: V = m/2 sum w_i^2 r_i^2 + m/3 sum a_ijk r_i r_j r_k.
N: number density, q: charge, m: mass, chi_i: linear susceptibility.
Numerical work uses time unit 1/w_x, length unit d, force unit m w_x^2 d.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

mass, charge, eps0 = const.m_e, -const.e, const.epsilon_0
length = 3.0e-10
density = 1 / length**3
omega_x = 1.0e16
ratios = np.array([1.0, 1.2, 1.5])       # resonance frequencies / omega_x
damping = 0.1                            # damping rate / omega_x
base = 0.14                              # base frequency / omega_x
N1, N2, N3 = 3, 2, 5                     # harmonics of base: w1, w2, w1+w2
X, Y, Z = 0, 1, 2
drive = 3.0e-4                           # peak force in force units
field_unit = mass * omega_x**2 * length / charge
pol_unit = density * charge * length
PM = 1e12                                # m/V to pm/V

# Fully symmetric cubic coefficients in units of omega_x^2 / d
cubic = np.zeros((3, 3, 3))
entries = {(0, 0, 0): 1.0, (0, 1, 2): 0.5, (1, 1, 1): -0.6, (2, 2, 2): 0.8,
           (0, 0, 1): 0.3, (0, 0, 2): -0.4, (0, 1, 1): 0.2, (1, 1, 2): 0.7,
           (0, 2, 2): -0.5, (1, 2, 2): 0.1}
for index, value in entries.items():
    for perm in permutations(index):
        cubic[perm] = value


def close(value, target, tol):
    return abs(value - target) <= tol * abs(target)


def chi_linear(axis, harmonic, gamma=damping, freqs=ratios):
    w = harmonic * base * omega_x
    denom = (freqs[axis] * omega_x)**2 - w**2 - 1j * gamma * omega_x * w
    return density * charge**2 / (eps0 * mass * denom)


def miller_delta(i, j, k):
    a = cubic[i, j, k] * omega_x**2 / length
    return -mass * eps0**2 * a / (density**2 * charge**3)


def chi_miller(i, j, k, nj, nk, gamma=damping, freqs=ratios):
    return (miller_delta(i, j, k) * chi_linear(i, nj + nk, gamma, freqs)
            * chi_linear(j, nj, gamma, freqs)
            * chi_linear(k, nk, gamma, freqs))


def periodic_response(cases, gamma, freqs, steps=2000):
    """Periodic orbits of the full nonlinear equation, found by shooting.

    Each case lists (axis, harmonic) of its cosine forces. Both signs of the
    force are run; returns Fourier parts odd and even in the force.
    """
    period = 2 * np.pi / base
    h = period / steps
    times = np.arange(2 * steps + 1) * h / 2
    count = len(cases)
    force = np.zeros((2 * steps + 1, count, 3))
    for c, case in enumerate(cases):
        for axis, harmonic in case:
            force[:, c, axis] += drive * np.cos(harmonic * base * times)
    force = np.concatenate([force, -force], axis=1)
    stiff = freqs**2

    def accel(s, v, f):
        return (f - gamma * v - stiff * s
                - np.einsum('ijk,bj,bk->bi', cubic, s, s))

    linear = np.block([[np.zeros((3, 3)), np.eye(3)],
                       [-np.diag(stiff), -gamma * np.eye(3)]])
    shoot = np.eye(6) - expm(linear * period)
    start = np.zeros((2 * count, 6))
    path = np.zeros((steps, 2 * count, 3))
    for _ in range(20):
        s, v = start[:, :3].copy(), start[:, 3:].copy()
        for n in range(steps):
            path[n] = s
            f0, fm, f1 = force[2 * n], force[2 * n + 1], force[2 * n + 2]
            a1 = accel(s, v, f0)
            v2 = v + h / 2 * a1
            a2 = accel(s + h / 2 * v, v2, fm)
            v3 = v + h / 2 * a2
            a3 = accel(s + h / 2 * v2, v3, fm)
            v4 = v + h * a3
            a4 = accel(s + h * v3, v4, f1)
            s = s + h / 6 * (v + 2 * v2 + 2 * v3 + v4)
            v = v + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        mismatch = np.hstack([s, v]) - start
        if np.max(np.abs(mismatch)) < 1e-14:
            break
        start = start + np.linalg.solve(shoot, mismatch.T).T
    else:
        raise AssertionError("periodic orbit not converged")
    spectrum = np.fft.ifft(path, axis=0)     # coefficient of exp(-i w t)
    plus, minus = spectrum[:, :count], spectrum[:, count:]
    return (plus - minus) / 2, (plus + minus) / 2


amplitude = drive / 2 * field_unit           # complex field amplitude


def to_chi1(s):
    return pol_unit * s / (eps0 * amplitude)


def to_chi2(s, degeneracy):
    return pol_unit * s / (eps0 * degeneracy * amplitude**2)


# ---- Time-domain response with damping
cases = [[(X, N1), (X, N2)],     # 0: both fields along x
         [(Y, N1), (Z, N2)],     # 1: gives chi_xyz(w3; w1, w2)
         [(X, N3), (Z, N2)],     # 2: gives chi_yxz(w1; w3, -w2)
         [(X, N1), (Z, N2)],     # 3: gives chi_yxz(w3; w1, w2)
         [(X, 2 * N1), (X, N1 - N2)]]   # 4: linear response only
odd, even = periodic_response(cases, damping, ratios)
lin = {N1: to_chi1(odd[N1, 0, X]), N2: to_chi1(odd[N2, 0, X]),
       N3: to_chi1(odd[N3, 2, X]), 2 * N1: to_chi1(odd[2 * N1, 4, X]),
       N1 - N2: to_chi1(odd[N1 - N2, 4, X])}
for harmonic, value in lin.items():
    assert close(value, chi_linear(X, harmonic), 1e-4)

sim_sum = to_chi2(even[N3, 0, X], 2)
sim_diff = to_chi2(even[N1 - N2, 0, X], 2)
sim_shg = to_chi2(even[2 * N1, 0, X], 1)
assert close(sim_sum, chi_miller(X, X, X, N1, N2), 1e-4)
assert close(sim_diff, chi_miller(X, X, X, N1, -N2), 1e-4)
assert close(sim_shg, chi_miller(X, X, X, N1, N1), 1e-4)

# Miller's ratio from simulated quantities only
delta_sim = {
    "sum": sim_sum / (lin[N3] * lin[N1] * lin[N2]),
    "difference": sim_diff / (lin[N1 - N2] * lin[N1] * np.conj(lin[N2])),
    "doubling": sim_shg / (lin[2 * N1] * lin[N1]**2)}
for value in delta_sim.values():
    assert close(value, miller_delta(X, X, X), 2e-4)

damped_a = to_chi2(even[N3, 1, X], 2)
damped_b = to_chi2(even[N1, 2, Y], 2)
assert close(damped_a, chi_miller(X, Y, Z, N1, N2), 1e-4)
assert close(damped_b, chi_miller(Y, X, Z, N3, -N2), 1e-4)
assert close(abs(damped_a), abs(damped_b), 2e-4)
phase_sim = np.angle(damped_a / damped_b)
phase_formula = 2 * np.angle(chi_linear(Z, N2))
assert abs(phase_sim - phase_formula) < 2e-4 and phase_sim > 0.01

# ---- Without damping: indices permuted with and without frequencies
_, even0 = periodic_response(cases[:4], 0.0, ratios)
free_a = to_chi2(even0[N3, 1, X], 2)
free_b = to_chi2(even0[N1, 2, Y], 2)
free_c = to_chi2(even0[N3, 3, Y], 2)
assert close(free_a, free_b, 2e-4)
assert abs(free_a / free_c - 1) > 0.1
assert close(free_c, chi_miller(Y, X, Z, N1, N2, 0.0), 1e-4)

# ---- Equal resonance frequencies: indices alone may be permuted
_, even_iso = periodic_response(cases[:4], damping, np.ones(3))
iso_a = to_chi2(even_iso[N3, 1, X], 2)
iso_c = to_chi2(even_iso[N3, 3, Y], 2)
assert close(iso_a, iso_c, 2e-4)


# ---- Static response from the solved equilibrium
def equilibrium(force, tensor):
    s = force / ratios**2
    for _ in range(30):
        residual = ratios**2 * s + np.einsum('ijk,j,k->i', tensor, s, s) - force
        jac = np.diag(ratios**2) + 2 * np.einsum('ijk,k->ij', tensor, s)
        step = np.linalg.solve(jac, residual)
        s = s - step
        if np.max(np.abs(step)) < 1e-17:
            break
    return s


def static_tensor(tensor, h=1e-3):
    out = np.zeros((3, 3, 3))
    unit = np.eye(3) * h
    for j, k in product(range(3), repeat=2):
        second = sum(p * r * equilibrium(p * unit[j] + r * unit[k], tensor)
                     for p in (1, -1) for r in (1, -1)) / (4 * h**2)
        out[:, j, k] = pol_unit * second / (2 * eps0 * field_unit**2)
    return out


static = static_tensor(cubic)
for i, j, k in product(range(3), repeat=3):
    assert close(static[i, j, k], chi_miller(i, j, k, 0, 0).real, 1e-4)
    for perm in permutations((i, j, k)):
        assert close(static[perm], static[i, j, k], 2e-4)

# A force without a potential must break the symmetry
no_potential = cubic.copy()
no_potential[X, Y, Z] = no_potential[X, Z, Y] = 1.0
broken = static_tensor(no_potential)
assert abs(broken[X, Y, Z] / broken[Y, Z, X] - 1) > 0.5


# ---- Third-order energy from first-order displacements
def min_energy(force):
    s = equilibrium(force, cubic)
    return (0.5 * np.sum(ratios**2 * s**2)
            + np.einsum('ijk,i,j,k', cubic, s, s, s) / 3 - force @ s)


direction, t = np.array([1.0, 0.7, -0.4]), 1e-3
energy3_full = (min_energy(t * direction) - min_energy(-t * direction)) / (2 * t**3)
first = direction / ratios**2
energy3_first = np.einsum('ijk,i,j,k', cubic, first, first, first) / 3
assert close(energy3_full, energy3_first, 1e-4)

# ---- Size estimate of Miller's ratio
estimate = mass * eps0**2 * omega_x**2 * length**5 / const.e**3
assert close(estimate, miller_delta(X, X, X), 1e-9)


def show(z, digits=4):
    return f"{z.real:.{digits}f} {z.imag:+.{digits}f}i"


print(f"length d = {length * 1e9:.2f} nm")
print(f"density N = {density:.4e} m^-3")
for name, r in zip("xyz", ratios):
    print(f"resonance omega_{name} = {r * omega_x:.2e} rad/s")
print(f"damping gamma = {damping * omega_x:.2e} s^-1")
print(f"a_xxx = {cubic[X, X, X] * omega_x**2 / length:.4e} m^-1 s^-2")
print(f"a_xyz = {cubic[X, Y, Z] * omega_x**2 / length:.4e} m^-1 s^-2")
for name, n in (("w1", N1), ("w2", N2), ("w3=w1+w2", N3)):
    w = n * base * omega_x
    print(f"{name} = {w:.2e} rad/s, vacuum wavelength "
          f"{2 * np.pi * const.c / w * 1e9:.0f} nm")
print(f"peak field per wave in simulation = {abs(drive * field_unit):.3e} V/m")
for name, axis in (("x", X), ("y", Y), ("z", Z)):
    print(f"static chi_{name}(0) = {chi_linear(axis, 0).real:.4f}")
for name, n in (("w1-w2", N1 - N2), ("w2", N2), ("w1", N1),
                ("w3", N3), ("2w1", 2 * N1)):
    print(f"chi_x({name}): formula {show(chi_linear(X, n))}, "
          f"simulated {show(lin[n])}")
print(f"delta_xxx formula = {miller_delta(X, X, X) * PM:.4f} pm/V")
for name, value in delta_sim.items():
    print(f"delta_xxx simulated, {name} = {show(value * PM)} pm/V")
print(f"delta factor if d grows by 10 percent at fixed omega_x = {1.1**5:.3f}")
print(f"chi2_xxx static, finite differences = {static[X, X, X] * PM:.4f} pm/V")
for name, value, nk in (("w1+w2", sim_sum, N2), ("w1-w2", sim_diff, -N2),
                        ("2w1", sim_shg, N1)):
    print(f"chi2_xxx({name}): Miller {show(chi_miller(X, X, X, N1, nk) * PM, 3)}"
          f", simulated {show(value * PM, 3)} pm/V")
print(f"delta_xyz formula = {miller_delta(X, Y, Z) * PM:.4f} pm/V")
for perm in permutations((X, Y, Z)):
    label = "".join("xyz"[p] for p in perm)
    print(f"static chi2_{label} = {static[perm] * PM:.4f} pm/V")
print(f"no potential: static chi2_xyz = {broken[X, Y, Z] * PM:.4f}, "
      f"chi2_yzx = {broken[Y, Z, X] * PM:.4f} pm/V")
print(f"undamped chi2_xyz(w3;w1,w2) = {free_a.real * PM:.4f} pm/V")
print(f"undamped chi2_yxz(w1;w3,-w2) = {free_b.real * PM:.4f} pm/V")
print(f"undamped chi2_yxz(w3;w1,w2) = {free_c.real * PM:.4f} pm/V")
print(f"damped |chi2_xyz(w3;w1,w2)| = {abs(damped_a) * PM:.4f} pm/V")
print(f"damped |chi2_yxz(w1;w3,-w2)| = {abs(damped_b) * PM:.4f} pm/V")
print(f"their phase difference: simulated {np.degrees(phase_sim):.3f}, "
      f"formula {np.degrees(phase_formula):.3f} degrees")
print(f"third-order energy / (m omega_x^2 d^2): full {energy3_full:.5f}, "
      f"first-order displacements {energy3_first:.5f}")
print("ALL CHECKS PASSED")
```

It prints:

```
length d = 0.30 nm
density N = 3.7037e+28 m^-3
resonance omega_x = 1.00e+16 rad/s
resonance omega_y = 1.20e+16 rad/s
resonance omega_z = 1.50e+16 rad/s
damping gamma = 1.00e+15 s^-1
a_xxx = 3.3333e+41 m^-1 s^-2
a_xyz = 1.6667e+41 m^-1 s^-2
w1 = 4.20e+15 rad/s, vacuum wavelength 448 nm
w2 = 2.80e+15 rad/s, vacuum wavelength 673 nm
w3=w1+w2 = 7.00e+15 rad/s, vacuum wavelength 269 nm
peak field per wave in simulation = 5.117e+07 V/m
static chi_x(0) = 1.1787
static chi_y(0) = 0.8186
static chi_z(0) = 0.5239
chi_x(w1-w2): formula 1.2021 +0.0172i, simulated 1.2021 +0.0172i
chi_x(w2): formula 1.2778 +0.0388i, simulated 1.2778 +0.0388i
chi_x(w1): formula 1.4275 +0.0728i, simulated 1.4275 +0.0728i
chi_x(w3): formula 2.2685 +0.3114i, simulated 2.2685 +0.3114i
chi_x(2w1): formula 3.7025 +1.0564i, simulated 3.7025 +1.0564i
delta_xxx formula = 4.2195 pm/V
delta_xxx simulated, sum = 4.2195 +0.0000i pm/V
delta_xxx simulated, difference = 4.2195 -0.0000i pm/V
delta_xxx simulated, doubling = 4.2195 -0.0000i pm/V
delta factor if d grows by 10 percent at fixed omega_x = 1.611
chi2_xxx static, finite differences = 6.9108 pm/V
chi2_xxx(w1+w2): Miller 17.238 +3.814i, simulated 17.238 +3.814i pm/V
chi2_xxx(w1-w2): Miller 9.264 +0.323i, simulated 9.264 +0.323i pm/V
chi2_xxx(2w1): Miller 30.826 +12.307i, simulated 30.826 +12.307i pm/V
delta_xyz formula = 2.1098 pm/V
static chi2_xyz = 1.0665 pm/V
static chi2_xzy = 1.0665 pm/V
static chi2_yxz = 1.0665 pm/V
static chi2_yzx = 1.0665 pm/V
static chi2_zxy = 1.0665 pm/V
static chi2_zyx = 1.0665 pm/V
no potential: static chi2_xyz = 2.1329, chi2_yzx = 1.0665 pm/V
undamped chi2_xyz(w3;w1,w2) = 2.4691 pm/V
undamped chi2_yxz(w1;w3,-w2) = 2.4691 pm/V
undamped chi2_yxz(w3;w1,w2) = 2.0336 pm/V
damped |chi2_xyz(w3;w1,w2)| = 2.4446 pm/V
damped |chi2_yxz(w1;w3,-w2)| = 2.4446 pm/V
their phase difference: simulated 1.477, formula 1.477 degrees
third-order energy / (m omega_x^2 d^2): full 0.44298, first-order displacements 0.44297
ALL CHECKS PASSED
```
